# Why a light-hole subband in a GaAs well can curve upward

## Two levels and a coupling linear in k

Take two subbands separated by an energy $\Delta>0$ at in-plane wavevector $k=0$. Left alone, both rise as $k^2$. Let a coupling proportional to $k$ join them:

$$
H=\begin{pmatrix}\alpha k^2 & sk\\ sk & \Delta+\alpha' k^2\end{pmatrix},\qquad \alpha,\alpha',s>0 .
$$

With $A=\alpha k^2$ and $B=\Delta+\alpha'k^2$, the lower eigenvalue is

$$
E_-=\frac{A+B}{2}-\sqrt{\frac{(B-A)^2}{4}+s^2k^2}.
$$

For small $k$ the root is $(B-A)/2+s^2k^2/(B-A)$ plus higher orders, and $B-A$ may be replaced by $\Delta$ in the last term. Hence

$$
E_-\simeq\left(\alpha-\frac{s^2}{\Delta}\right)k^2 .
$$

A coupling linear in $k$ therefore acts at the same order as the ordinary kinetic term. If $s^2/\Delta>\alpha$, the lower level bends down although both uncoupled levels bend up. No small $k$ rescues the ordinary sign, because both contributions shrink together.

This is what can happen to the first light-hole subband, LH1, of a GaAs quantum well. Its partner is the second heavy-hole subband, HH2. I count hole energy as positive into the valence band, so electron energy is minus hole energy. A level that bends down in hole energy then curves upward on the electron scale, like a conduction band. It remains to find $\alpha$, $s$ and $\Delta$.

## Where the linear coupling comes from

Near the top of the valence band, with the split-off band taken as far away, a hole carries angular momentum $J=3/2$. Its kinetic energy is the Luttinger Hamiltonian

$$
H=c\Big[\big(\gamma_1+\tfrac52\gamma_2\big)\sum_i k_i^2-2\gamma_2\sum_i k_i^2J_i^2-2\gamma_3\sum_{i<j}k_ik_j\{J_i,J_j\}\Big],
$$

where $c=\hbar^2/2m_0$, $\{A,B\}=AB+BA$, and $J_i$ are spin-3/2 matrices in units of $\hbar$. The well is grown along $z=[001]$, so $k_z$ becomes $-i\,d/dz$. The parameters $\gamma_i$ are taken equal in well and barrier, and the well is symmetric, unstrained and free of electric field.

Label states by the eigenvalue $m$ of $J_z$: heavy holes have $m=\pm3/2$, light holes $m=\pm1/2$. The coefficient of $k_z^2$ is $\gamma_1+\frac52\gamma_2-2\gamma_2m^2$. For the in-plane part, the diagonal element of both $J_x^2$ and $J_y^2$ is $\frac12(\frac{15}{4}-m^2)$, so the coefficient of $k^2=k_x^2+k_y^2$ is $\gamma_1+\frac52\gamma_2-\gamma_2(\frac{15}4-m^2)$. Inserting $m$ gives

$$
\begin{aligned}
\text{heavy: }&c\,[(\gamma_1-2\gamma_2)k_z^2+(\gamma_1+\gamma_2)k^2],\\
\text{light: }&c\,[(\gamma_1+2\gamma_2)k_z^2+(\gamma_1-\gamma_2)k^2].
\end{aligned}
$$

The names refer to motion along $z$. In the plane the light hole has the smaller inverse mass, so the diagonal term that must be beaten, $\alpha=c(\gamma_1-\gamma_2)$, is the weaker of the two.

The terms linear in $k$ are those containing one $k_z$. Let $J_\varphi$ be the component of $\mathbf J$ along the in-plane wavevector, so that $k_xJ_x+k_yJ_y=kJ_\varphi$. They combine into $-2\gamma_3c\,k\,k_z\{J_\varphi,J_z\}$, and

$$
\langle m|\{J_\varphi,J_z\}|m'\rangle=(m+m')\langle m|J_\varphi|m'\rangle .
$$

Between $3/2$ and $1/2$ the prefactor is 2 and $|\langle J_\varphi\rangle|=\sqrt3/2$, so the product has magnitude $\sqrt3$. Between $-1/2$ and $-3/2$ the magnitude is the same. Between $1/2$ and $-1/2$ the prefactor vanishes. The linear term thus joins each light-hole spin to one heavy-hole spin, with strength

$$
2\sqrt3\,\gamma_3\,c\,k\,|\langle H_n|k_z|L_1\rangle| ,
$$

where $H_n$ and $L_1$ are envelope functions at $k=0$. The direction of $\mathbf k$ enters only a phase.

The remaining off-diagonal terms are quadratic in $k$ and change $m$ by 2. They join light to heavy holes, so they alter the energy of LH1 at order $k^4$. Combined with one linear coupling they could join the two spins of LH1 only at order $k^3$, and in a symmetric well even this vanishes: the linear coupling reverses the parity of the envelope and the quadratic one keeps it, so the path cannot return to LH1. At order $k^2$ the two spins can therefore be treated separately.

## The inverse mass

Parity now selects the partners. The envelope of LH1 is even about the centre of the well, and $k_z$ is odd, so the partner must be odd. HH1 is even and drops out. HH2 is the first candidate.

Second-order perturbation theory gives

$$
E=E_{L1}+c(\gamma_1-\gamma_2)k^2-\sum_n\frac{12\gamma_3^2c^2k^2|\langle H_n|k_z|L_1\rangle|^2}{E_{Hn}-E_{L1}} .
$$

The factor 12 is the square of $2\sqrt3$. Writing $E-E_{L1}=ck^2(m_0/m)$ defines the in-plane inverse mass:

$$
\frac{m_0}{m}=\gamma_1-\gamma_2-12\gamma_3^2c\sum_n\frac{|\langle H_n|k_z|L_1\rangle|^2}{E_{Hn}-E_{L1}} .
$$

A heavy-hole level above LH1 in hole energy makes a negative contribution; one below makes a positive contribution. The electron-like curvature thus needs more than a strong coupling. HH2 must lie on the correct side and close enough.

## Hard walls: a near coincidence

For infinitely high walls at $z=0$ and $z=L$, heavy and light holes share the envelopes $\sqrt{2/L}\,\sin(n\pi z/L)$. With $u=\pi z/L$,

$$
|\langle H_n|k_z|L_1\rangle|=\frac2L\int_0^\pi\sin nu\,\cos u\,du .
$$

The integrand is $\frac12[\sin(n+1)u+\sin(n-1)u]$. For even $n$ its integral is $\frac1{n+1}+\frac1{n-1}=\frac{2n}{n^2-1}$; for odd $n$ it is zero. The matrix element is therefore $4n/[L(n^2-1)]$, which is $8/(3L)$ for HH2.

The levels are $E_{Hn}=c(\pi/L)^2n^2(\gamma_1-2\gamma_2)$ and $E_{L1}=c(\pi/L)^2(\gamma_1+2\gamma_2)$. For $n=2$ the gap is

$$
E_{H2}-E_{L1}=\frac{c\pi^2}{L^2}\,(3\gamma_1-10\gamma_2).
$$

HH2 has twice the wavenumber of LH1, hence four times its $k_z^2$, but a larger mass along $z$. In GaAs these two factors nearly cancel. With the rough typical values $\gamma_1=6.98$, $\gamma_2=2.06$, $\gamma_3=2.93$, the bracket is only 0.34.

The HH2 contribution to $m_0/m$ is

$$
-12\gamma_3^2c\,\frac{64}{9L^2}\,\frac{L^2}{c\pi^2(3\gamma_1-10\gamma_2)}=-\frac{256\,\gamma_3^2}{3\pi^2(3\gamma_1-10\gamma_2)} .
$$

The width has cancelled. This term alone outweighs $\gamma_1-\gamma_2$ when

$$
0<3\gamma_1-10\gamma_2<\frac{256\,\gamma_3^2}{3\pi^2(\gamma_1-\gamma_2)} .
$$

For GaAs the right side is 15.1, so 0.34 lies inside the window, but very near its lower edge. The HH2 term is $-218$, against a diagonal term of 4.92. By contrast, $\gamma_1=10$, $\gamma_2=\gamma_3=1$ gives 20 in the middle and about 0.96 on the right; diagonalizing the full four-band Hamiltonian then gives the ordinary sign.

The value $-218$ should not be read as a prediction for a real well. It rests on a small difference of large numbers, and a modest change in the parameters could reverse the level order. It also describes a very small range of $k$. If the gap closed completely, the two-level model would give $E_-\simeq-sk$ at small $k$: a straight line, for which an effective mass has no meaning.

## Finite barriers open the gap

Let the potential be zero in the well and $V_0$ outside. For a carrier with kinetic energy $cfk_z^2$ along $z$, where $f=\gamma_1-2\gamma_2$ for heavy and $\gamma_1+2\gamma_2$ for light holes, define

$$
q=\sqrt{\frac{E}{cf}},\qquad \kappa=\sqrt{\frac{V_0-E}{cf}} .
$$

Measure $z$ from the centre of the well. LH1 is $\cos qz$ inside and HH2 is $\sin qz$; both decay as $e^{-\kappa|z|}$ outside. Since $f$ is uniform, the envelope and its slope are continuous. Dividing the slope condition by the value condition at $z=L/2$ gives

$$
q\tan\frac{qL}{2}=\kappa\ \ (\text{LH1}),\qquad -q\cot\frac{qL}{2}=\kappa\ \ (\text{HH2}).
$$

The deep-well limit shows what the barriers do. The conditions can be written $qL/2=n\pi/2-\arctan(q/\kappa)$, with $n=1$ for LH1 and $n=2$ for HH2. For $q\ll\kappa$ this becomes $q(L+2/\kappa)=n\pi$: the well acts as if widened by $2/\kappa$. To first order in $1/(\kappa L)$, the hard-wall energy is multiplied by $1-4/(\kappa L)$, with $1/\kappa\simeq\sqrt{cf/V_0}$. Writing $a=\gamma_1-2\gamma_2$ and $b=\gamma_1+2\gamma_2$,

$$
E_{H2}-E_{L1}\simeq\frac{c\pi^2}{L^2}\left[4a-b+\frac4L\sqrt{\frac{c}{V_0}}\,\big(b^{3/2}-4a^{3/2}\big)\right].
$$

The last bracket is positive when $4a\simeq b$, because then $4a^{3/2}\simeq b\,a^{1/2}<b^{3/2}$. The light hole penetrates deeper, so its level falls further and the gap opens.

For $L=20$ nm and $V_0=0.15$ eV, the square bracket is $0.34+1.78=2.12$, and its prefactor is 0.94 meV. The estimate is 2.0 meV, while the full solution gives 1.49 meV. The first-order formula has the right sign and size but overestimates the opening. Since the barrier correction falls as $1/L$ relative to the leading energies, the hard-wall result is approached slowly as the well widens.

## A 10 nm well in numbers

Now take $L=10$ nm and $V_0=0.15$ eV, with $c=0.0381$ eV nm². The levels at $k=0$, in hole energy, are HH1 at 7.8 meV, LH1 at 23.1 meV and HH2 at 31.1 meV. As a check on LH1, $q=0.234$ nm⁻¹ and $\kappa=0.548$ nm⁻¹, and indeed $q\tan(5\text{ nm}\times q)\simeq0.55$ nm⁻¹.

The HH2–LH1 gap is 7.99 meV, compared with 1.28 meV for hard walls at the same width. The matrix element is 0.1715 nm⁻¹, compared with 0.2667 nm⁻¹. The HH2 term is

$$
-\frac{12(2.93)^2(0.0381)(0.1715)^2}{0.00799}\simeq-14.5 .
$$

Both changes weaken it: the larger gap by a factor of 6.2 and the smaller squared matrix element by a factor of 2.4. It is still almost three times the diagonal term. All other heavy-hole states together contribute $-0.37$, so

$$
\frac{m_0}{m}=4.92-14.46-0.37=-9.91 .
$$

On the electron-energy scale LH1 curves upward with a mass of $0.10\,m_0$. Diagonalizing the full four-band Hamiltonian at small $k$ gives $-9.91$ along both [100] and [110], which confirms the sum and its isotropy.

Two changes to the full problem test the cause. If HH2 is removed and everything else is kept, $m_0/m$ becomes $+4.55$, the ordinary sign. If instead all light holes are shifted by 20 meV to larger hole energy, LH1 passes HH2 and the gap becomes $-12.0$ meV. The same coupling now pushes LH1 the other way, and $m_0/m=+14.1$, far above the uncoupled 4.92. Biaxial compression in the plane shifts light holes in this direction. While LH1 is still below HH2, the shrinking gap makes the electron-like curvature stronger; the ordinary sign returns only once LH1 has passed HH2. A much larger shift would bring LH1 close to HH4, the next odd heavy-hole level, and the sign could reverse again.

At fixed offset, the gap shrinks from 32.9 meV at $L=5$ nm to 1.49 meV at 20 nm, while $m_0/m$ goes from $-2.6$ to $-24.6$. The sign survives over this range, but its margin is small in the narrowest well. At fixed width, raising the offset from 0.13 to 0.17 eV changes $m_0/m$ from $-8.9$ to $-10.9$, a step towards the hard-wall case.

## How far the upward curve extends

The parabola requires the coupling $sk$ to be small compared with $\Delta/2$. Here

$$
s=2\sqrt3\,\gamma_3c\,|\langle H_2|k_z|L_1\rangle|\simeq0.066\text{ eV nm},
$$

so the two are equal at $k=\Delta/(2s)=0.060$ nm⁻¹. At $k=0.10$ nm⁻¹ the parabola would predict a rise in electron energy of $0.0381\times9.91\times0.01$ eV, or 3.8 meV. The full Hamiltonian gives 1.9 meV.

The rise must also end. In the two-level model $B>A$ here, and $\sqrt{x^2+y^2}\le x+y$ for non-negative $x$ and $y$. With $x=(B-A)/2$ and $y=sk$ this gives $E_-\ge\alpha k^2-sk$. The rise in electron energy is therefore at most $sk-\alpha k^2$. Repulsion can supply no more than a linear gain, and the quadratic diagonal term eventually overtakes it.

In the full four-band calculation the electron energy peaks at $k=0.138$ nm⁻¹ along [100], 2.3 meV above its value at $k=0$. Along [110] the peak is at 0.125 nm⁻¹ and 2.0 meV. By $k=0.30$ nm⁻¹ along [100] the subband lies 5.2 meV below its starting point. LH1 therefore has a local minimum at $k=0$ surrounded by a slightly warped ring-shaped ridge, higher along [100] than along [110]; it does not become an electron band throughout.

The two-level model gives a rise of 1.5 meV at $k=0.10$ nm⁻¹ along [100], against 1.9 meV in full. It omits the other subbands and the quadratic couplings. Those couplings also bring in the direction of $\mathbf k$, since the linear one has the same magnitude in every in-plane direction.

## The real well

The example corresponds roughly to GaAs between Al₀.₃Ga₀.₇As barriers. Two assumptions clearly fail there: the split-off band is not infinitely far away, and the barrier has different Luttinger parameters. Placing the split-off band at 0.34 eV lowers LH1, widens the gap to 8.6 meV and changes $m_0/m$ to $-8.2$. Adding rough barrier parameters of 6.0, 1.7 and 2.5 widens the gap to 9.1 meV and gives $-6.7$. This last value uses the operator order at the interfaces that follows from the $p$ orbitals; a symmetrized order gives $-7.3$. Together these corrections reduce the curvature by about a third relative to the four-band value and raise the electron-like mass to about $0.15\,m_0$. They also lower the highest rise along [100] from 2.3 meV to about 1.7 meV. The sign remains. The size, however, depends on the Luttinger parameters of GaAs more strongly than on these corrections. In the four-band 10 nm well, the set 6.85, 2.10, 2.90 gives a gap of 6.1 meV and $m_0/m=-13.9$, while the set 6.79, 1.92, 2.68 gives 9.5 meV and $-5.9$. Both keep the electron-like sign from 5 to 20 nm, but the masses quoted here are uncertain by several tens of percent. Bulk inversion asymmetry and the attraction between electron and hole are left out, and their effect is not estimated here.

A field of 10 kV/cm along $z$ breaks the parity rule, yet changes the four-band value only to $-9.6$. In that model it produces no spin splitting linear in $k$ at the printed precision, in agreement with the vanishing factor $m+m'$ between the two light-hole spins. This protection belongs to the four-band model with uniform parameters. In a real well under a field, coupling to a split-off band at finite distance already allows a small linear splitting.

The upward curve is also shallow enough for ordinary disorder to matter. Widening the well by 0.28 nm, about one plane of Ga plus one of As, moves the whole LH1 subband by 0.9 meV. The height of the rise hardly changes, but if the width varies across the plane, the level varies from place to place by a substantial fraction of the 2.3 meV four-band rise. Thermal energy is 0.86 meV at 10 K but 26 meV at 300 K, more than ten times the rise. At 10 K, a dilute hole gas in equilibrium hardly occupies LH1, which lies 15 meV from HH1. The upward curve then matters for processes that place a hole in that subband, such as optical absorption. The main values are collected in the numerical output below.

## Numbers as computed

```
Luttinger parameters, well (rough): 6.98 2.06 2.93
Luttinger parameters, barrier (rough): 6.0 1.7 2.5
well width 10.0 nm, valence offset 0.150 eV
hbar^2/(2 m0) = 0.03810 eV nm^2
hard walls: 3g1-10g2 = 0.340, upper bound = 15.09
hard walls: HH2 term -218.3, total m0/m -213.8
hard walls, 10 nm: HH2-LH1 gap 1.279 meV
HH1 level 7.83 meV (hole energy)
LH1 level 23.07 meV (hole energy)
HH2 level 31.06 meV (hole energy)
HH2-LH1 gap 7.99 meV
probability in barriers: LH1 0.041, HH2 0.033
|<HH2|kz|LH1>| = 0.1715 1/nm; hard walls 0.2667 1/nm
diagonal term g1-g2 = 4.92
HH2 term in m0/m = -14.46
all other heavy-hole terms = -0.374
m0/m of LH1, perturbation sum = -9.91
m0/m of LH1, full diagonalization [100] = -9.91
m0/m of LH1, full diagonalization [110] = -9.91
electron-like mass of LH1 = 0.1009 m0
m0/m with HH2 removed = 4.55
light holes shifted by 20 meV: gap -12.01 meV, m0/m = 14.07
convergence: shift of m0/m, larger cell and basis = -4.6e-03
k where coupling equals half the gap = 0.0602 1/nm
k = 0.02 1/nm: electron-energy rise 0.145 meV, two-level 0.138 meV
k = 0.05 1/nm: electron-energy rise 0.757 meV, two-level 0.685 meV
k = 0.10 1/nm: electron-energy rise 1.902 meV, two-level 1.522 meV
k = 0.20 1/nm: electron-energy rise 0.982 meV, two-level 0.430 meV
k = 0.30 1/nm: electron-energy rise -5.177 meV, two-level -5.164 meV
turnover [100]: k = 0.138 1/nm, rise 2.27 meV
turnover [110]: k = 0.125 1/nm, rise 1.99 meV
width 5.0 nm: gap 32.92 meV, m0/m = -2.56
width 7.5 nm: gap 15.09 meV, m0/m = -6.13
width 15.0 nm: gap 3.04 meV, m0/m = -17.42
width 20.0 nm: gap 1.49 meV, m0/m = -24.59
offset 0.13 eV: gap 8.15 meV, m0/m = -8.86
offset 0.17 eV: gap 7.83 meV, m0/m = -10.89
with split-off band at 0.34 eV: gap 8.64 meV, m0/m = -8.19
and barrier parameters: gap 9.09 meV, m0/m = -6.74
shift of that m0/m with a finer basis = 0.00
field 10 kV/cm: mean m0/m = -9.64, spin splitting/k = 0.00 meV nm
LH1 shift for 0.28 nm wider well = 0.92 meV
thermal energy: 0.86 meV at 10 K, 25.9 meV at 300 K
```
